# A minimum hole mobility from the conductivity of magnesium-doped CuCrO₂: verification in Python

```python
"""Lower bound on the hole mobility of Mg-doped CuCrO2.

Result under test: mu >= sigma/(e*x*N), with N = 2*sqrt(3)/(a^2*c).
sigma: conductivity; e: elementary charge; x: Mg fraction on Cr sites;
N: Cr-site density; a, c: hexagonal lattice lengths; mu: mean drift mobility.
The bound assumes at most one hole per Mg and no other source of holes.
SI units are used internally. Further tests size the neglected effects.
"""
import numpy as np
from scipy.constants import e, hbar, k as kB, m_e, pi
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import expit

# Inputs: stated data first, then rough or round model parameters
sigma = 220.0 * 100.0
x_mg = 0.05
a, c = 0.298e-9, 1.71e-9
T = 300.0
hole_mass, electron_mass = 3.0 * m_e, 1.0 * m_e
gap_eV, acceptor_eV = 3.0, 0.1
anisotropy = 0.03
phonon_frequency = 20e12
kT = kB * T

# Site density: formula against a count of atoms in a large sphere
site_density = 2 * np.sqrt(3) / (a**2 * c)
radius = 12e-9
na = int(np.ceil(radius / (a * np.sqrt(3) / 2))) + 2
nc = int(np.ceil(radius / c)) + 2
i, j, l = np.meshgrid(np.arange(-na, na + 1), np.arange(-na, na + 1),
                      np.arange(-nc, nc + 1), indexing="ij")
count = 0
for u, v, w in ((0, 0, 0), (2/3, 1/3, 1/3), (1/3, 2/3, 2/3)):
    px = a * ((i + u) - 0.5 * (j + v))
    py = a * np.sqrt(3) / 2 * (j + v)
    pz = c * (l + w)
    count += np.count_nonzero(px**2 + py**2 + pz**2 < radius**2)
counted_density = count / (4 * pi * radius**3 / 3)
# The finite sphere has a surface counting error well below 0.5 percent
assert abs(counted_density / site_density - 1) < 0.005


# Holes per formula unit: ionic charge sum against the defect formula
def holes_by_charge(units, mg, cu_missing, o_missing):
    positive = (units - cu_missing) + 3 * (units - mg) + 2 * mg
    negative = 2 * (2 * units - o_missing)
    return (negative - positive) / units


for mg, vcu, vo in ((50, 0, 0), (50, 10, 0), (50, 0, 12), (50, 20, 5)):
    formula = (mg + vcu - 2 * vo) / 1000
    assert abs(holes_by_charge(1000, mg, vcu, vo) - formula) < 1e-12

p_max = x_mg * site_density
mu_min = sigma / (e * p_max)
mu_counted = sigma / (e * x_mg * counted_density)
assert abs(mu_counted / mu_min - 1) < 0.005
assert 1e-4 < mu_min < 1.5e-4


# Charge neutrality with Fermi-Dirac statistics; energies from valence edge
def band_density(mass, eta):
    top = np.sqrt(max(eta, 0.0) + 45.0)
    s = np.linspace(0, top, 6001)
    integral = trapezoid(2 * s**2 * expit(eta - s**2), s)
    return 2 * (mass * kT / (2 * pi * hbar**2))**1.5 * 2 / np.sqrt(pi) * integral


def solve_neutrality(acceptors, donors, level_eV, band_gap_eV):
    def carriers(fermi_eV):
        p = band_density(hole_mass, -fermi_eV * e / kT)
        n = band_density(electron_mass, (fermi_eV - band_gap_eV) * e / kT)
        return p, n

    def imbalance(fermi_eV):
        p, n = carriers(fermi_eV)
        ionized = acceptors * expit((fermi_eV - level_eV) * e / kT - np.log(4))
        return p + donors - n - ionized
    fermi = brentq(imbalance, -1.5, band_gap_eV + 1.5, xtol=1e-14)
    return carriers(fermi)


p_shallow, n_shallow = solve_neutrality(p_max, 0, -5.0, gap_eV)
p_deep, _ = solve_neutrality(p_max, 0, acceptor_eV, gap_eV)
p_comp, _ = solve_neutrality(p_max, 0.5 * p_max, -5.0, gap_eV)
assert abs(p_shallow / p_max - 1) < 1e-6
assert p_deep < p_max
assert abs(p_comp / p_max - 0.5) < 1e-6
light_doping = 1e22
p_narrow, _ = solve_neutrality(light_doping, 0, -5.0, 0.3)
assert p_narrow > 5 * light_doping  # the inequality fails in a narrow gap


# Boltzmann integrals for a parabolic band in two or three dimensions
def boltzmann(dim, fermi, temperature, v2_tau):
    thermal = kB * temperature
    kmax = np.sqrt(2 * hole_mass * (fermi + 40 * thermal)) / hbar
    q = np.linspace(0, kmax, 80001)
    energy = (hbar * q)**2 / (2 * hole_mass)
    occupation = expit((fermi - energy) / thermal)
    slope = occupation * (1 - occupation) / thermal
    angle = 2 * pi if dim == 2 else 4 * pi
    weight = 2 * angle / (2 * pi)**dim * q**(dim - 1)
    density = trapezoid(weight * occupation, q)
    speed = hbar * q / hole_mass
    conductivity = e**2 / dim * trapezoid(weight * v2_tau(speed) * slope, q)
    return density, conductivity


kF3 = (3 * pi**2 * p_max)**(1/3)
fermi3 = (hbar * kF3)**2 / (2 * hole_mass)
tau_test, path_test = 2e-15, 1e-9
for dim in (2, 3):
    dens, cond = boltzmann(dim, fermi3, T, lambda v: v**2 * tau_test)
    assert abs(cond / (e * dens) / (e * tau_test / hole_mass) - 1) < 1e-5


def path_conductivity(dim, density, path):
    if dim == 3:
        kf = (3 * pi**2 * density)**(1/3)
        return e**2 * kf**2 * path / (3 * pi**2 * hbar)
    return e**2 * np.sqrt(2 * pi * density) * path / (2 * pi * hbar)


for dim in (2, 3):
    dens, cond = boltzmann(dim, fermi3, 10.0, lambda v: v * path_test)
    assert abs(cond / path_conductivity(dim, dens, path_test) - 1) < 1e-3
dens, cond = boltzmann(3, fermi3, T, lambda v: v * path_test)
thermal_error = cond / path_conductivity(3, dens, path_test) - 1
assert abs(thermal_error) < 0.06  # thermal smearing of a degenerate band

path3 = 3 * pi**2 * hbar * sigma / (e**2 * kF3**2)
layer_spacing = c / 3
kF2 = np.sqrt(2 * pi * p_max * layer_spacing)
kFl2 = 2 * pi * hbar * sigma * layer_spacing / e**2
path2 = kFl2 / kF2
assert kF3 * path3 < 1 and kFl2 < 1

# Hopping on a triangular layer: drift from an explicit sum over biased hops
hop_rate = mu_min * kT / (1.5 * e * a**2)
field = 1e5
for direction in (0.0, 0.3):
    angles = np.arange(6) * pi / 3 - direction
    along = a * np.cos(angles)
    drift = np.sum(hop_rate * np.exp(e * field * along / (2 * kT)) * along)
    assert abs(drift / field / mu_min - 1) < 1e-5
assert 0.3 < hop_rate / phonon_frequency < 3


# Grain mixture: each grain has its poorly conducting axis along x, y or z.
# Three cells per grain edge are too coarse and underestimate the current.
# For the same arrangement, finer grids give a conductivity ratio near 0.49
# and an in-plane mobility near 2.4 cm2/Vs at the maximum hole density.
def grain_mixture(seed, size=18, grain=3):
    rng = np.random.default_rng(seed)
    blocks = size // grain
    axes = np.repeat(np.arange(3), blocks**3 // 3)
    rng.shuffle(axes)
    axes = axes.reshape(blocks, blocks, blocks)
    for ax in range(3):
        axes = np.repeat(axes, grain, axis=ax)
    index = np.arange(size**3).reshape(size, size, size)
    rows, cols, vals = [], [], []
    diagonal = np.zeros(size**3)
    for ax in range(3):
        local = np.where(axes == ax, anisotropy, 1.0)
        s = np.moveaxis(local, ax, 0)
        ids = np.moveaxis(index, ax, 0)
        g = (2 * s[:-1] * s[1:] / (s[:-1] + s[1:])).ravel()
        left, right = ids[:-1].ravel(), ids[1:].ravel()
        rows += [left, right]
        cols += [right, left]
        vals += [-g, -g]
        np.add.at(diagonal, left, g)
        np.add.at(diagonal, right, g)
    sx = np.where(axes == 0, anisotropy, 1.0)
    entry, exit_ = index[0].ravel(), index[-1].ravel()
    g_in, g_out = 2 * sx[0].ravel(), 2 * sx[-1].ravel()
    diagonal[entry] += g_in
    diagonal[exit_] += g_out
    rows.append(index.ravel())
    cols.append(index.ravel())
    vals.append(diagonal)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols)))).tocsc()
    source = np.zeros(size**3)
    source[entry] = g_in
    potential = spsolve(matrix, source)
    current_in = np.sum(g_in * (1 - potential[entry]))
    current_out = np.sum(g_out * potential[exit_])
    assert abs(current_in / current_out - 1) < 1e-8
    return current_in / size


mixture = grain_mixture(4)
mixture_bound = (2 + anisotropy) / 3
assert anisotropy < mixture < mixture_bound
mu_plane = mu_min / mixture_bound

# Sensitivity of the estimate
vacancy_to_one = sigma / (e * site_density * 1e-4) - x_mg


def floor_with_vacancies(vacancies):
    holes = holes_by_charge(1000, 50, round(1000 * vacancies), 0)
    return sigma / (e * holes * site_density)


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


cm2 = 1e4
show("Conductivity", f"{sigma/100:.0f}", "S/cm")
show("Mg fraction on Cr sites", f"{x_mg:.2f}")
show("Lattice length a", f"{a*1e9:.3f}", "nm")
show("Lattice length c", f"{c*1e9:.2f}", "nm")
show("Cell volume", f"{3/site_density*1e27:.4f}", "nm^3")
show("Cr-site density, formula", f"{site_density/1e6:.3e}", "cm^-3")
show("Cr-site density, atom count", f"{counted_density/1e6:.3e}", "cm^-3")
show("Maximum hole density", f"{p_max/1e6:.3e}", "cm^-3")
show("Elementary charge", f"{e:.4e}", "C")
show("MINIMUM MOBILITY", f"{mu_min*cm2:.3f}", "cm2/Vs")
show("Minimum mobility in SI", f"{mu_min:.3e}", "m2/Vs")
show("Cu-vacancy fraction that lowers floor to 1 cm2/Vs",
     f"{vacancy_to_one:.4f}")
for vac in (0.01, 0.05):
    show(f"Floor with Cu-vacancy fraction {vac:.2f}",
         f"{floor_with_vacancies(vac)*cm2:.3f}", "cm2/Vs")
show("Mobility at half compensation", f"{sigma/(e*p_comp)*cm2:.3f}", "cm2/Vs")
show("Floor with 10 percent voids", f"{mu_min/0.9*cm2:.3f}", "cm2/Vs")
for frac in (0.04, 0.06):
    show(f"Floor if Mg fraction is {frac:.2f}",
         f"{sigma/(e*frac*site_density)*cm2:.3f}", "cm2/Vs")
for factor in (0.9, 1.1):
    show(f"Floor if true thickness is {factor:.1f} times the value used",
         f"{mu_min/factor*cm2:.3f}", "cm2/Vs")
show("Floor if both lattice lengths are 1 percent larger",
     f"{mu_min*1.01**3*cm2:.3f}", "cm2/Vs")
show("Temperature", f"{T:.0f}", "K")
show("Model hole mass", f"{hole_mass/m_e:.1f}", "electron masses")
show("Model electron mass", f"{electron_mass/m_e:.1f}", "electron masses")
show("Model band gap", f"{gap_eV:.1f}", "eV")
show("Model acceptor depth", f"{acceptor_eV:.1f}", "eV")
show("Hole/Mg ratio, isolated acceptor model", f"{p_deep/p_max:.3f}")
show("Thermal electron/hole ratio, wide gap", f"{n_shallow/p_shallow:.1e}")
show("Narrow-gap counterexample: gap", f"{0.3:.1f}", "eV")
show("Narrow-gap counterexample: acceptors", f"{light_doping/1e6:.1e}", "cm^-3")
show("Narrow-gap counterexample: hole/acceptor ratio",
     f"{p_narrow/light_doping:.1f}")
show("Assumed c-axis/in-plane conductivity ratio", f"{anisotropy:.2f}")
show("Polycrystal/in-plane conductivity, upper bound", f"{mixture_bound:.3f}")
show("Polycrystal/in-plane conductivity, coarse-grid underestimate", f"{mixture:.3f}")
show("In-plane mobility floor, random grains", f"{mu_plane*cm2:.3f}", "cm2/Vs")
show("In-plane mobility at maximum hole density, coarse-grid overestimate",
     f"{mu_min/mixture*cm2:.3f}", "cm2/Vs")
show("3D Fermi wave number", f"{kF3*1e-9:.3f}", "nm^-1")
show("3D Fermi energy", f"{fermi3/e:.3f}", "eV")
show("Thermal energy", f"{kT/e:.4f}", "eV")
show("3D mean free path", f"{path3*1e9:.3f}", "nm")
show("3D kF times path", f"{kF3*path3:.3f}")
show("3D path formula: thermal error", f"{100*thermal_error:.1f}", "percent")
show("Layer spacing", f"{layer_spacing*1e9:.3f}", "nm")
show("2D Fermi wave number", f"{kF2*1e-9:.3f}", "nm^-1")
show("2D mean free path, degenerate limit", f"{path2*1e9:.3f}", "nm")
show("2D kF times path, degenerate limit", f"{kFl2:.3f}")
show("Required hop rate to one neighbour", f"{hop_rate:.2e}", "s^-1")
show("Rough optical phonon frequency", f"{phonon_frequency/1e12:.0f}", "THz")
show("Hop rate/phonon frequency", f"{hop_rate/phonon_frequency:.2f}")
print("PASS")
```

Output:

```
Conductivity: 220 S/cm
Mg fraction on Cr sites: 0.05
Lattice length a: 0.298 nm
Lattice length c: 1.71 nm
Cell volume: 0.1315 nm^3
Cr-site density, formula: 2.281e+22 cm^-3
Cr-site density, atom count: 2.282e+22 cm^-3
Maximum hole density: 1.141e+21 cm^-3
Elementary charge: 1.6022e-19 C
MINIMUM MOBILITY: 1.204 cm2/Vs
Minimum mobility in SI: 1.204e-04 m2/Vs
Cu-vacancy fraction that lowers floor to 1 cm2/Vs: 0.0102
Floor with Cu-vacancy fraction 0.01: 1.003 cm2/Vs
Floor with Cu-vacancy fraction 0.05: 0.602 cm2/Vs
Mobility at half compensation: 2.408 cm2/Vs
Floor with 10 percent voids: 1.338 cm2/Vs
Floor if Mg fraction is 0.04: 1.505 cm2/Vs
Floor if Mg fraction is 0.06: 1.003 cm2/Vs
Floor if true thickness is 0.9 times the value used: 1.338 cm2/Vs
Floor if true thickness is 1.1 times the value used: 1.094 cm2/Vs
Floor if both lattice lengths are 1 percent larger: 1.240 cm2/Vs
Temperature: 300 K
Model hole mass: 3.0 electron masses
Model electron mass: 1.0 electron masses
Model band gap: 3.0 eV
Model acceptor depth: 0.1 eV
Hole/Mg ratio, isolated acceptor model: 0.023
Thermal electron/hole ratio, wide gap: 6.2e-55
Narrow-gap counterexample: gap: 0.3 eV
Narrow-gap counterexample: acceptors: 1.0e+16 cm^-3
Narrow-gap counterexample: hole/acceptor ratio: 17.8
Assumed c-axis/in-plane conductivity ratio: 0.03
Polycrystal/in-plane conductivity, upper bound: 0.677
Polycrystal/in-plane conductivity, coarse-grid underestimate: 0.422
In-plane mobility floor, random grains: 1.779 cm2/Vs
In-plane mobility at maximum hole density, coarse-grid overestimate: 2.853 cm2/Vs
3D Fermi wave number: 3.232 nm^-1
3D Fermi energy: 0.133 eV
Thermal energy: 0.0259 eV
3D mean free path: 0.256 nm
3D kF times path: 0.828
3D path formula: thermal error: -3.0 percent
Layer spacing: 0.570 nm
2D Fermi wave number: 2.021 nm^-1
2D mean free path, degenerate limit: 0.160 nm
2D kF times path, degenerate limit: 0.324
Required hop rate to one neighbour: 2.34e+13 s^-1
Rough optical phonon frequency: 20 THz
Hop rate/phonon frequency: 1.17
PASS
```
